\section*{Problem}

A tunable-barrier pump is a quantum dot whose entrance barrier is raised once per cycle. The dot starts the isolation stage with $N\ge 2$ electrons, some of which tunnel back to the source before the barrier closes. Those that remain are delivered to the drain. Find the pumped current as a function of the gate voltage $V$ when the back-tunnelling rates are well separated. Then find the least total error on the first plateau, and the rate separation needed for an error of 0.1 ppm.

\section*{Premises and conventions}

\begin{enumerate}
\item The charge $e$ is positive, and $I$ is the magnitude of the current. The cycle frequency is $f$.
\item The isolation stage runs from $t_0$ to $t_1$. Electrons leave one at a time, and none return. The rate for the change $n\to n-1$ is $\Gamma_n(t)$.
\item At $t_0$ the dot holds exactly $N$ electrons in every cycle. All electrons present at $t_1$ go to the drain.
\item The rates share one time profile $g(t)\ge 0$, and their logarithms are linear in $V$ with a common slope:
\begin{equation}
\Gamma_n(t)=g(t)\exp(-\alpha V+c_n),\qquad \alpha>0,\qquad G=\int_{t_0}^{t_1}g(t)\,dt ,
\label{eq:rates}
\end{equation}
where $0<G<\infty$ and $V$ is constant during a cycle.
\item The rates are separated: $\Gamma_{n+1}/\Gamma_n\ge\rho$ for $1\le n<N$, with $\rho>2$. ``Well separated'' means the limit of large $\rho$.
\end{enumerate}

\section*{Solution}

\subsection*{(a) Integrated rates and the master equation}

Integrating \eqref{eq:rates} over the isolation stage gives
\begin{equation}
X_n=\int_{t_0}^{t_1}\Gamma_n\,dt=\exp(-\alpha V+D_n),\qquad D_n=c_n+\ln G .
\label{eq:X}
\end{equation}
The ratio $X_{n+1}/X_n=\exp(D_{n+1}-D_n)$ is independent of $V$ and is at least $\rho$.

Let $P_n(t)$ be the probability that the dot holds $n$ electrons. State $n$ is emptied at rate $\Gamma_n$ and filled from state $n+1$, so
\begin{equation}
\frac{dP_n}{dt}=-\Gamma_nP_n+\Gamma_{n+1}P_{n+1},\qquad P_N(t_0)=1,
\label{eq:master}
\end{equation}
with $\Gamma_0=0$ and $P_{N+1}=0$.

Define the dimensionless clock
\begin{equation}
s(t)=\frac1G\int_{t_0}^{t}g(t')\,dt' ,\qquad 0\le s\le 1 .
\end{equation}
Since $\Gamma_n\,dt=X_n\,ds$, equation \eqref{eq:master} becomes a chain with constant coefficients:
\begin{equation}
\frac{dP_n}{ds}=-X_nP_n+X_{n+1}P_{n+1}.
\label{eq:chain}
\end{equation}

\subsection*{(b) Probability of holding at least $n$ electrons}

Let $S_n=\sum_{m=n}^{N}P_m$. When \eqref{eq:chain} is summed from $m=n$ to $N$, the gain of each state cancels the loss of the state above it. What remains is the loss of the lowest state in the sum. With $P_n=S_n-S_{n+1}$ this gives, for $1\le n\le N$,
\begin{equation}
\frac{dS_n}{ds}=-X_n\,(S_n-S_{n+1}),\qquad S_n(0)=1,\qquad S_{N+1}=0 .
\label{eq:S}
\end{equation}
Multiplying by the integrating factor $\exp(X_ns)$ and integrating from $0$ to $s$ yields
\begin{equation}
S_n(s)=\exp(-X_ns)+X_n\int_0^s\exp[-X_n(s-u)]\,S_{n+1}(u)\,du .
\label{eq:Sint}
\end{equation}

\emph{Lower bound.} The integral is not negative, so $S_n(s)\ge\exp(-X_ns)$.

\emph{Upper bound.} We show by induction downward from $N$ that $S_n(s)\le C_n\exp(-X_ns)$. For $n=N$ this holds with $C_N=1$, because $S_{N+1}=0$. If it holds for $n+1$, the second term of \eqref{eq:Sint} is at most
\begin{equation}
C_{n+1}X_n\exp(-X_ns)\int_0^\infty\exp[-(X_{n+1}-X_n)u]\,du
=\frac{C_{n+1}X_n}{X_{n+1}-X_n}\exp(-X_ns).
\end{equation}
The bound therefore holds for $n$ with
\begin{equation}
C_n=1+\frac{C_{n+1}}{X_{n+1}/X_n-1}\le 1+\frac{C_{n+1}}{\rho-1}.
\label{eq:C}
\end{equation}
Let $C^*=(\rho-1)/(\rho-2)$, which satisfies $C^*=1+C^*/(\rho-1)$. Since $C_N=1\le C^*$, equation \eqref{eq:C} gives $C_n\le C^*$ for every $n$. At the end of the stage,
\begin{equation}
\exp(-X_n)\le S_n(1)\le C_n\exp(-X_n),\qquad 1\le C_n\le\frac{\rho-1}{\rho-2}.
\label{eq:bounds}
\end{equation}

\subsection*{(c) The current}

A final state with $m$ electrons contributes to $S_1,\dots,S_m$, that is, $m$ times. The mean number delivered is therefore
\begin{equation}
\langle n\rangle=\sum_{m=1}^{N}mP_m(1)=\sum_{n=1}^{N}S_n(1),\qquad I=ef\langle n\rangle .
\end{equation}
Summing \eqref{eq:bounds} over $n$ gives
\begin{equation}
ef\sum_{n=1}^{N}\exp(-X_n)\;\le\; I\;\le\;\frac{\rho-1}{\rho-2}\,ef\sum_{n=1}^{N}\exp(-X_n).
\label{eq:Ibound}
\end{equation}
The prefactor on the right tends to 1 as $\rho\to\infty$. For well-separated rates, then,
\begin{equation}
\boxed{\,I\simeq ef\sum_{n=1}^{N}\exp(-X_n)=ef\sum_{n=1}^{N}\exp\left[-\exp(-\alpha V+D_n)\right]\,}
\label{eq:I}
\end{equation}
with a relative deviation of at most $1/(\rho-2)$. Each term rises from 0 to 1 as $V$ increases. The first plateau is the range of $V$ in which $X_1\ll1\ll X_2$.

\subsection*{(d) Total error on the first plateau}

A cycle is correct if it delivers exactly one electron. The total error is the probability of any other outcome:
\begin{equation}
E=1-P_1(1)=[1-S_1(1)]+S_2(1).
\label{eq:E}
\end{equation}
The first term is the probability of losing the last electron, and the second is that of keeping at least one too many. They enter $\langle n\rangle-1$ with opposite signs and can cancel there, whereas in $E$ they add.

Write
\begin{equation}
d=\ln\frac{X_2}{X_1}=D_2-D_1,\qquad r=\exp(d)=\frac{X_2}{X_1}.
\end{equation}
From \eqref{eq:bounds} and $1-\exp(-X_1)\le X_1$,
\begin{equation}
E\le X_1+C_2\exp(-X_2).
\label{eq:Eup}
\end{equation}
For well-separated rates $C_2\to1$, and the right-hand side becomes a function of $X_2$ alone at fixed $d$:
\begin{equation}
W(X_2)=X_2\exp(-d)+\exp(-X_2).
\end{equation}
Changing $V$ moves $X_2$ through all positive values while $d$ stays fixed. The derivative is
\begin{equation}
W'(X_2)=\exp(-d)-\exp(-X_2),
\end{equation}
which vanishes at $X_2=d$. Since $W''=\exp(-X_2)>0$, this is the minimum. The working point and the minimum are
\begin{equation}
X_2=d,\qquad X_1=d\exp(-d),\qquad \alpha V=D_2-\ln d,
\label{eq:opt}
\end{equation}
\begin{equation}
\boxed{\,E_{\min}\simeq W(d)=(1+d)\exp(-d)\,}
\label{eq:result}
\end{equation}

\subsection*{(e) Justification of the estimate}

It remains to show that the true minimum $E_{\min}$ of $E$ over $V$ approaches \eqref{eq:result}. Evaluating \eqref{eq:Eup} at the working point gives the upper bound
\begin{equation}
E_{\min}\le(C_2+d)\exp(-d).
\label{eq:up}
\end{equation}

For a lower bound, insert $S_1(1)\le C_1\exp(-X_1)$ and $S_2(1)\ge\exp(-X_2)$ in \eqref{eq:E}. By \eqref{eq:C}, $C_1-1=C_2/(r-1)$. Since $\exp(-X_1)\le1$,
\begin{equation}
E\ge 1-h(X_1)-\frac{C_2}{r-1},\qquad h(X_1)=\exp(-X_1)-\exp(-rX_1).
\label{eq:Elow}
\end{equation}
The function $h$ is positive for $X_1>0$ and vanishes at both ends of its range. Its one stationary point is therefore its maximum. The condition $\exp(-X_1)=r\exp(-rX_1)$ gives
\begin{equation}
X_1=u=\frac{d}{r-1},\qquad h_{\max}=\left(1-\frac1r\right)\exp(-u).
\label{eq:h}
\end{equation}
Now use $\exp(-u)\le1-u+u^2/2$ and the identity $(1-1/r)\,u=d/r$:
\begin{equation}
1-h_{\max}\ge\frac{1+d}{r}-\frac{u^2}{2}.
\end{equation}
Hence
\begin{equation}
E_{\min}\ge\frac{1+d}{r}-\frac{d^2}{2(r-1)^2}-\frac{C_2}{r-1}.
\label{eq:low}
\end{equation}
Divide \eqref{eq:up} and \eqref{eq:low} by $(1+d)\exp(-d)=(1+d)/r$. Since $C_2$ is bounded by \eqref{eq:bounds}, both quotients tend to 1 as $d\to\infty$. This proves \eqref{eq:result} as the leading form at large $d$.

\emph{The case $N=2$.} Here $C_2=1$, so \eqref{eq:up} makes $(1+d)\exp(-d)$ a strict guarantee: the least error does not exceed it. The minimum can also be found in closed form. With $P_2=\exp(-X_2s)$, equation \eqref{eq:chain} for $n=1$ gives
\begin{equation}
P_1(1)=\frac{X_2}{X_2-X_1}\left[\exp(-X_1)-\exp(-X_2)\right]=\frac{r}{r-1}\,h(X_1).
\label{eq:P1}
\end{equation}
Its maximum follows from \eqref{eq:h}, where the factors $r/(r-1)$ and $1-1/r$ cancel:
\begin{equation}
E_{\min}=1-\exp\left(-\frac{d}{\exp(d)-1}\right)\qquad(N=2).
\label{eq:exact}
\end{equation}

\subsection*{(f) Numerical illustration: separation required for 0.1 ppm}

Take a model pump with an assumed initial number $N=2$, and let $\varepsilon$ be the permitted total error per cycle, 0.1 ppm, where 1 ppm is $10^{-6}$. The requirement is
\begin{equation}
(1+d)\exp(-d)=\varepsilon
\quad\Longleftrightarrow\quad
d=\ln\frac1\varepsilon+\ln(1+d).
\label{eq:req}
\end{equation}
The left-hand function has derivative $-d\exp(-d)<0$ for $d>0$ and falls from 1 to 0, so there is one positive root for $0<\varepsilon<1$.

The first term, $\ln(1/\varepsilon)$, equals 16.12, and the second, $\ln(1+d)$, equals 3.002 at the root. The required separation is

\begin{center}
$d$ = 19.12, or $X_2/X_1$ = 2.01 × 10⁸.
\end{center}

At the working point \eqref{eq:opt}, $X_2$ = 19.12 and $X_1$ = 9.50 × 10⁻⁸. The two parts of the error estimate are $X_1$, for losing the last electron, and $\exp(-X_2)$ = 4.97 × 10⁻⁹, for keeping the second. Their sum is the permitted 0.1 ppm. The closed form \eqref{eq:exact} reaches the same error at $d$ = 19.07, so the value from \eqref{eq:req} is sufficient and lies on the safe side.

The requirement can be read as a condition on the current steps. By \eqref{eq:I}, successive steps have the same shape in $V$, and the first two are displaced by $d/\alpha$. One step rises from $1/10$ to $9/10$ of its height while $X_n$ falls from $\ln 10$ to $\ln(10/9)$, which takes a voltage interval
\begin{equation}
w=\frac1\alpha\ln\frac{\ln 10}{\ln(10/9)} .
\end{equation}
The product $\alpha w$ is 3.08. For a total error of 0.1 ppm the first two steps must therefore be 6.20 times as far apart as the rise width $w$ of one step.